# Equal four- and five-phonon weights in tunnelling from a defect

## Problem

A deep defect in a semiconductor holds one electron, which can tunnel out into the conduction band under an electric field. When the electron leaves, the surrounding lattice has a new rest position and may be left vibrating. Describe the lattice by one harmonic coordinate $q$ with mass $M$ and angular frequency $\omega$. The frequency is the same for the occupied and the empty defect, and the rest position moves from $0$ to $q_0$. The Huang-Rhys factor is

$$S=\frac{M\omega q_0^2}{2\hbar}.$$

The lattice is at zero temperature before the electron leaves, and the electronic tunnelling amplitude does not depend on $q$ (Condon approximation).

(a) Find the probability $W_n$ that the lattice is left with $n$ phonons if the electronic amplitude is also the same for every $n$.

(b) For $S=5$, calculate the zero-phonon weight $W_0$ and show that $W_4=W_5$. Where does the distribution have its maximum?

(c) Does the equality survive if several modes share the total $S=5$, if the lattice is warm, or if the frequency changes on ionization?

(d) The electron tunnels through the triangular barrier of a uniform field $F$. Are the four- and five-phonon tunnelling rates equal too? Use $\hbar\omega=0.020$ eV, zero-phonon ionization energy $E_T=0.80$ eV, effective mass $m^*=0.067\,m$ with $m$ the free-electron mass, and $F=0.3$ MV/cm. These are rough values for a deep donor of the EL2 type in a reverse-biased GaAs junction.

## Solution

### (a) The phonon weights

Let $\ell=\sqrt{\hbar/(M\omega)}$ be the oscillator length. For the occupied defect define

$$a=\frac{1}{\sqrt2}\left(\frac{q}{\ell}+\frac{i\ell p}{\hbar}\right),\qquad q=\frac{\ell}{\sqrt2}(a+a^\dagger),\qquad [a,a^\dagger]=1.$$

The initial lattice Hamiltonian is $H_i=\hbar\omega(a^\dagger a+\tfrac12)$, and the initial state $|0_i\rangle$ obeys $a|0_i\rangle=0$.

After the electron has left, the parabola is centred at $q_0$. Measured from its own minimum, the lattice energy is

$$H_f=\frac{p^2}{2M}+\frac{M\omega^2}{2}(q-q_0)^2
=H_i-M\omega^2q_0\,q+\frac{M\omega^2q_0^2}{2}.$$

The definition of $S$ gives $q_0=\ell\sqrt{2S}$. Since $M\omega^2\ell^2=\hbar\omega$, the last two terms become

$$M\omega^2q_0\,q=M\omega^2\,\ell\sqrt{2S}\,\frac{\ell}{\sqrt2}(a+a^\dagger)=\hbar\omega\sqrt S\,(a+a^\dagger),\qquad \frac{M\omega^2q_0^2}{2}=S\hbar\omega.$$

Hence

$$H_f=\hbar\omega\left[a^\dagger a-\sqrt S\,(a+a^\dagger)+S+\tfrac12\right]=\hbar\omega\left(b^\dagger b+\tfrac12\right),\qquad b=a-\sqrt S .$$

Subtracting a number does not change the commutator, so $[b,b^\dagger]=1$. The operator $b$ therefore lowers the phonon number of the final oscillator, whose states are $|n_f\rangle$.

The initial state is not the ground state of $H_f$. Acting on it with $b$ gives

$$b|0_i\rangle=(a-\sqrt S)|0_i\rangle=-\sqrt S\,|0_i\rangle .$$

In the Condon approximation the electronic amplitude does not act on the lattice. Parts (a) to (c) also take it as the same for every $n$; its dependence on the electron's energy enters in (d). The lattice part of the amplitude for $n$ phonons is $c_n=\langle n_f|0_i\rangle$. Take the product of the last equation with $\langle n_f|$. Because $b^\dagger|n_f\rangle=\sqrt{n+1}\,|(n+1)_f\rangle$, we have $\langle n_f|b=\sqrt{n+1}\,\langle(n+1)_f|$, and so

$$\sqrt{n+1}\;c_{n+1}=-\sqrt S\;c_n .$$

Squaring gives the ratio of neighbouring weights $W_n=|c_n|^2$:

$$\frac{W_{n+1}}{W_n}=\frac{S}{n+1}.\tag{1}$$

Repeated use of (1) yields $W_n=W_0S^n/n!$. The final states form a complete set, so the weights add up to one:

$$1=\sum_{n=0}^\infty W_n=W_0\sum_{n=0}^\infty\frac{S^n}{n!}=W_0e^S .$$

The result is a Poisson distribution,

$$W_n=e^{-S}\frac{S^n}{n!}.\tag{2}$$

The zero-phonon weight can also be found directly from the overlap of the two Gaussian ground states. With $q^2+(q-q_0)^2=2(q-q_0/2)^2+q_0^2/2$,

$$c_0=\frac{1}{\sqrt\pi\,\ell}\int_{-\infty}^{\infty}e^{-[q^2+(q-q_0)^2]/(2\ell^2)}dq
=e^{-q_0^2/(4\ell^2)}=e^{-S/2},$$

whose square is again $e^{-S}$. A larger displacement makes it less likely that the lattice is found at rest in its new well.

The mean phonon number follows from $b|0_i\rangle=-\sqrt S|0_i\rangle$: it is $\langle0_i|b^\dagger b|0_i\rangle=S$. With these weights the mean energy left in the lattice is the relaxation energy $S\hbar\omega$. The barrier in (d) favours small $n$ and so lowers this mean.

### (b) The case $S=5$

The zero-phonon weight is

$$W_0=e^{-5}=0.0067 .$$

Equation (1) with $n=4$ gives

$$\frac{W_5}{W_4}=\frac{5}{4+1}=1 .$$

The explicit weights agree with this:

$$W_4=e^{-5}\frac{625}{24}=e^{-5}\frac{3125}{120}=W_5=0.1755 .$$

The ratio (1) exceeds one for $n<4$ and is below one for $n>4$. The weights thus rise up to $n=4$, stay level for one step, and then fall. Four and five phonons are the joint maximum, with 17.5% of the probability each. As an independent check, diagonalization of the displaced oscillator gives 0.175467 for both; its other weights are in the numerical output.

The tie requires an integer $S$. For any positive integer $S$, (1) gives $W_{S-1}=W_S$. For noninteger $S$ no ratio equals one and there is a single maximum: $S=4.6$ gives $W_4=0.1875$ and $W_5=0.1725$. The ratio $W_5/W_4=S/5$ follows $S$ in proportion, so $S=6$ makes the five-phonon weight 20% larger than the four-phonon one. The zero-phonon weight is more sensitive and falls to 0.0025 at $S=6$.

### (c) Several modes, a warm lattice, a changed frequency

**Several modes.** Let two independent modes have factors $S_1$ and $S_2$. The ground state is a product, so the probability of $n$ phonons in total is

$$\sum_{j=0}^{n}e^{-S_1}\frac{S_1^{\,j}}{j!}\;e^{-S_2}\frac{S_2^{\,n-j}}{(n-j)!}
=\frac{e^{-(S_1+S_2)}}{n!}\sum_{j=0}^n\binom nj S_1^{\,j}S_2^{\,n-j}
=e^{-(S_1+S_2)}\frac{(S_1+S_2)^n}{n!}.$$

Adding modes one at a time extends this to any number. The frequencies do not enter, so the equality holds for the total phonon number whenever the factors add up to 5. What changes with unequal frequencies is the energy: five phonons no longer have one common energy.

**A warm lattice.** At temperature $T$ the lattice starts with $j$ phonons with probability $(1-x)x^j$, where $x=e^{-\hbar\omega/k_BT}$. The weight for a net gain of $p$ phonons is

$$W_p(T)=(1-x)\sum_{j}x^j\,\bigl|\langle (j+p)_f|j_i\rangle\bigr|^2 ,$$

with the sum over all $j\ge0$ for which $j+p\ge0$. For $\hbar\omega=0.020$ eV the sum gives:

| $T$ | $p=0$ | $p=4$ | $p=5$ |
|---|---|---|---|
| 77 K | 0.0116 | 0.1670 | 0.1683 |
| 300 K | 0.0437 | 0.1066 | 0.1091 |

The exact tie is lost, though the two weights still differ by less than 3%. The zero-phonon weight changes far more, to over six times its zero-temperature value at 300 K. It then includes every process that leaves the phonon number unchanged, and not just the one from ground state to ground state.

**A changed frequency.** Keep $q_0$ fixed, define $S=5$ with the initial frequency, and let the final frequency differ by 10%. Numerical overlap integrals give $W_4=0.198$, $W_5=0.181$ for the softer final mode and $W_4=0.153$, $W_5=0.164$ for the stiffer one. The ratio $W_5/W_4$ moves from 1 to 0.91 and 1.07. The tie thus belongs to the model with equal frequencies and is not protected against this change.

### (d) The tunnelling rates

**Energy of the outgoing electron.** The energy $E_T$ is what it costs to bring the electron to the local band edge and leave the lattice relaxed. If $n$ phonons are also left behind, their energy must come from the electron. It therefore starts its path at a depth

$$D_n=E_T+n\hbar\omega$$

below the band edge at the defect. The zero-point energies cancel because the two frequencies are equal.

**Barrier factor.** Let $e>0$ be the elementary charge and $x$ the distance along the electric force on the electron. The band edge falls with $x$, and the depth shrinks as $u=D_n-eFx$. The local decay constant is $\kappa=\sqrt{2m^*u}/\hbar$. In the semiclassical approximation the transmission is $e^{-G_n}$ with

$$G_n=2\int_0^{D_n/(eF)}\frac{\sqrt{2m^*(D_n-eFx)}}{\hbar}\,dx
=\frac{2\sqrt{2m^*}}{\hbar eF}\int_0^{D_n}\sqrt u\,du
=\frac{4\sqrt{2m^*}\,D_n^{3/2}}{3\hbar eF}.$$

By the golden rule each channel contributes in proportion to its lattice weight. To exponential accuracy, that is, with the slowly varying prefactors taken as equal, the rates obey

$$R_n\propto W_n\,e^{-G_n},\qquad \frac{R_5}{R_4}=\frac{W_5}{W_4}\,e^{-(G_5-G_4)}=e^{-(G_5-G_4)}<1 .$$

The two rates are not equal. Because $W_4=W_5$, their ratio shows the cost of one extra phonon at the barrier and nothing else. The phonon energy is small compared with $D_n$, so the difference follows from the derivative

$$\frac{dG}{dD}=\frac{2\sqrt{2m^*D}}{\hbar eF}=\frac{2\kappa}{eF},\qquad G_5-G_4\simeq\frac{2\kappa\,\hbar\omega}{eF},$$

with $\kappa$ taken at the middle depth.

**Numbers.** The field is $0.3$ MV/cm, so $eF=0.030$ eV/nm. The depths are $D_4=0.88$ eV and $D_5=0.90$ eV, and at 0.89 eV the decay constant is $\kappa=1.251$ nm$^{-1}$. Then

$$G_5-G_4\simeq\frac{2\times1.251\times0.020}{0.030}=1.67,\qquad \frac{R_5}{R_4}\simeq e^{-1.67}=0.19 .$$

The full exponents, $G_4=48.65$ and $G_5=50.32$, give the same ratio. The five-phonon channel is about five times slower than the four-phonon channel, although the lattice favours both equally.

In this one-band model a similar penalty, growing slowly with depth, applies at each step and moves the whole distribution towards few phonons. The zero-phonon channel has a lattice weight of 0.7% but carries 36% of the emission in this model. The one-phonon channel carries 37%, the four-phonon channel 1.5% and the five-phonon channel 0.3%. The near tie between zero and one phonon has a simple origin: the lattice ratio $W_1/W_0=5$ is almost cancelled by a barrier factor of about 0.20. Which of the two is larger depends on the neglected prefactor. With the exact three-dimensional Airy density of states in the field, whose prefactor falls roughly as $1/D_n$, both channels carry 37%, the zero-phonon one is slightly ahead, and $R_5/R_4$ is 0.18.

The rates of channels 4 and 5 would approach each other if $eF\gg2\kappa\hbar\omega$. Here $2\kappa\hbar\omega=0.050$ eV/nm, so the field would have to be far above 0.5 MV/cm. Lightly doped GaAs junctions break down at roughly 0.4 MV/cm and heavily doped ones at up to about 0.9 MV/cm, where the one-band ratio $R_5/R_4$ is still only about 0.6. That limit is therefore out of reach for this defect.

### How far the numbers apply to a GaAs junction

The phonon energy, depth and mass are of the right size for an EL2-type donor, but they are rough, and $S=5$ was set by the problem. A lattice at room temperature changes the rates strongly. With the field and all defect parameters held fixed, summing $W_p(T)$ times the barrier factor over all $p$ raises the total one-band rate by a factor of 2.2 at 77 K and about $3\times10^4$ at 300 K. Absorbed phonons lift the electron to a smaller depth, where the barrier is thinner and lower. The size of this gain depends on the barrier model. Keeping the Airy prefactor raises the 300 K value to about $5\times10^4$, and the two-band form discussed next lowers it to about 250, or about 170 with the room-temperature gap of 1.42 eV. The zero-temperature shares above therefore do not describe a junction at room temperature.

The single-band decay constant is also doubtful for a level near the middle of the gap. A two-band form, $\kappa^2=2m^*u(1-u/E_g)/\hbar^2$ with the low-temperature gap $E_g=1.52$ eV, lowers $G_0$ from 42.2 to 34.7, which raises the zero-phonon rate by a factor of more than a thousand. It also softens the penalty per phonon: $R_5/R_4$ becomes 0.34, and the zero-phonon share drops to 18%. The inequality of the two rates remains, but its size depends on the band model.

The ionized donor attracts the departing electron. With dielectric constant $\varepsilon=13$ and vacuum permittivity $\epsilon_0$, the sum $eFx+e^2/(4\pi\epsilon_0\varepsilon x)$ has its minimum at $x=\sqrt{e/(4\pi\epsilon_0\varepsilon F)}$, so the barrier top is lowered by $2\sqrt{e^3F/(4\pi\epsilon_0\varepsilon)}=0.115$ eV. Added to the two-band model, this attraction reduces $G_0$ by a further 0.7 if the screened potential is used down to the inner turning point at 0.14 nm. Bulk screening has no meaning at that distance, and holding the potential constant inside 0.2 to 0.6 nm gives a reduction of only 0.5 to 0.4. The rate thus rises by a factor of about 1.5 to 2, and $R_5/R_4$ is 0.33 in every case.

Direct band-to-band tunnelling has an exponent of 65 in the same two-band model. Its exponential factor is thus smaller than that of the defect by about $e^{-30}$, or $e^{-25}$ with the room-temperature gap and the same $E_T$; the total currents also depend on prefactors and on the number of defects, which are not calculated here. Avalanche breakdown is the nearer limit. A carrier gains the gap energy over 51 nm if it loses none on the way, and the chosen field is not far below the breakdown value of a lightly doped junction. A junction that holds this field over a much longer distance may therefore carry an avalanche current as well. The dependence of the tunnelling amplitude on $q$, neglected throughout, has not been estimated.

## Values computed for the example and the checks

```
Huang-Rhys factor S = 5.0
weight W_0 (diagonalization) = 0.006738
weight W_1 (diagonalization) = 0.033690
weight W_2 (diagonalization) = 0.084224
weight W_3 (diagonalization) = 0.140374
weight W_4 (diagonalization) = 0.175467
weight W_5 (diagonalization) = 0.175467
weight W_6 (diagonalization) = 0.146223
weight W_7 (diagonalization) = 0.104445
weight W_8 (diagonalization) = 0.065278
W_5 / W_4 = 1.0000000000
mean phonon number = 5.000000
S = 4.6: W_4 = 0.1875, W_5 = 0.1725
S = 6: W_0 = 0.00248, W_5/W_4 = 1.2000
final/initial frequency 0.9: W_0 = 0.00875, W_4 = 0.1979, W_5 = 0.1805
final/initial frequency 1.1: W_0 = 0.00530, W_4 = 0.1531, W_5 = 0.1643
phonon energy = 0.020 eV
relaxation energy = 0.100 eV
zero-phonon ionization energy = 0.80 eV
effective mass = 0.067 electron masses
field = 0.30 MV/cm = 0.030 V/nm
gap = 1.52 eV, dielectric constant = 13
zero-phonon tunnelling distance = 26.7 nm
depths D_4, D_5 = 0.88, 0.90 eV
decay constant at middle depth = 1.251 1/nm
rate ratio 5 to 4, short estimate = 0.1886
one-band: exponents G_0, G_4, G_5 = 42.17, 48.65, 50.32
one-band: rate ratio 5 to 4 = 0.1886
one-band: rate shares n=0,1,4,5 = 0.3648, 0.3714, 0.01455, 0.002744
two-band: exponents G_0, G_4, G_5 = 34.71, 39.04, 40.12
two-band: rate ratio 5 to 4 = 0.3417
two-band: rate shares n=0,1,4,5 = 0.1847, 0.3112, 0.06311, 0.021564
two-band + Coulomb: exponents G_0, G_4, G_5 = 34.03, 38.51, 39.61
two-band + Coulomb: rate ratio 5 to 4 = 0.3297
two-band + Coulomb: rate shares n=0,1,4,5 = 0.1958, 0.3186, 0.05810, 0.019152
77 K: mean thermal phonon number = 0.0516
77 K: net weights p=0,4,5 = 0.01163, 0.16703, 0.16827
77 K: one-band rate / zero-temperature rate = 2.2
300 K: mean thermal phonon number = 0.8564
300 K: net weights p=0,4,5 = 0.04368, 0.10655, 0.10910
300 K: one-band rate / zero-temperature rate = 3.2e+04
Coulomb barrier lowering = 0.115 eV
band-to-band exponent = 65.1
distance to gain the gap energy = 50.7 nm
```
